Does the 1/q Fröhlich element make the bulk scattering rate infinite?

**The argument under review**

The author considers an electron in a bulk polar semiconductor and reasons as follows: "The Fröhlich matrix element varies as 1/q, so it diverges for long-wavelength phonons. The golden-rule scattering rate is therefore infinite, and a screening length has to be inserted before any finite lifetime can be quoted."

The first sentence is correct. The conclusion does not follow, but simply counting powers of q is not enough to refute it. The question is which values of q a real scattering event can use.

**Setting**

Take one electron of energy E = ħ²k²/2m in an isotropic parabolic band, with all final states empty. It couples weakly to longitudinal optical phonons of a single energy ħω > 0, without screening. Let q be the change of the electron's wavevector, V the crystal volume, and

C = e²/(4πε₀),  Δ = 1/ε∞ − 1/εs.

The squared matrix element is

|M|² = 2πCΔħω n/(V q²),

where n = N for absorption, n = N + 1 for emission, and N is the Bose occupation. Two abbreviations will be useful:

k₀² = 2mω/ħ,  α = CΔk₀/(2ħω).

An electron with wavevector k₀ has energy ħω, and α is the dimensionless coupling constant.

**A divergent element need not give a divergent sum**

In three dimensions the volume element 4πq²dq cancels the 1/q² of |M|². The second-order energy shift of an electron at rest at zero temperature shows this. Its intermediate states need not conserve energy, so every q down to zero contributes:

δE = −[V/(8π³)] ∫ 4πq² dq |M|²/(ħω + ħ²q²/2m).

Here n = 1. The numerical factors combine to 4π·2π/(8π³) = 1/π, and the denominator is ħω(1 + q²/k₀²). Hence

δE = −(CΔ/π) ∫₀^∞ dq/(1 + q²/k₀²) = −CΔk₀/2 = −αħω.

This is finite, so the singular element is harmless here. A real scattering event, however, must also conserve energy, and that changes the power of q.

**What energy conservation does to the integral**

Let s = +1 for absorption and s = −1 for emission, and let μ be the cosine of the angle between k and q. The electron's energy change is

E(k+q) − E(k) = ħ²kqμ/m + ħ²q²/2m.

The golden rule reads

W = (2π/ħ) [V/(8π³)] ∫ 2πq² dq ∫ dμ |M|² δ(ħ²kqμ/m + ħ²q²/2m − sħω).

The three factors of 2π cancel 8π³, and q² cancels 1/q²:

W = CΔωn ∫ dq ∫ dμ δ(ħ²kqμ/m + ħ²q²/2m − sħω).

The argument of the delta function has slope ħ²kq/m in μ. The angular integral therefore gives m/(ħ²kq) if the root lies between −1 and 1, and zero otherwise:

W = [CΔmωn/(ħ²k)] ∫ dq/q.

One inverse power of q has returned. If this integral reached q = 0, it would diverge logarithmically. The author's worry is thus reasonable, and it is settled by the lower limit.

**The lower limit**

Setting the argument of the delta function to zero and multiplying by 2m/ħ² gives

2kqμ + q² = s k₀²,  so  μ = (s k₀² − q²)/(2kq).

As q → 0 the magnitude of the right-hand side grows without bound, because k₀ is not zero. No cosine can match it. Physically, a small wavevector transfer changes the electron's energy by at most about ħvq, where v = ħk/m, and this cannot supply a full quantum ħω.

For absorption, μ ≤ 1 requires q² + 2kq − k₀² ≥ 0, and μ ≥ −1 requires q² − 2kq − k₀² ≤ 0. The limits are

q_min = √(k² + k₀²) − k,  q_max = √(k² + k₀²) + k.

For emission μ is negative, and μ ≥ −1 requires q² − 2kq + k₀² ≤ 0. This has solutions for k ≥ k₀, with

q_min = k − √(k² − k₀²),  q_max = k + √(k² − k₀²).

In both cases q_min > 0 and q_min q_max = k₀². Since events are distributed as dq/q, their median wavevector is √(q_min q_max) = k₀ at every energy in this model.

**The finite rate**

The product rule gives ln(q_max/q_min) = 2 ln(q_max/k₀). This is 2 asinh(k/k₀) for absorption and 2 acosh(k/k₀) for emission. In the prefactor, CΔ = 2αħω/k₀ and mω/ħ = k₀²/2, so

CΔmω/(ħ²k) = αωk₀/k.

The rates are

W_abs = 2αωN (k₀/k) asinh(k/k₀),

W_em = 2αω(N + 1) (k₀/k) acosh(k/k₀),  E ≥ ħω.

For a slow electron, asinh(k/k₀) → k/k₀ and W_abs → 2αωN. Emission starts from zero at its threshold. At high energy q_min → k₀²/(2k) = ω/v, which tends to zero, so the logarithm grows. The factor 1/k falls faster, and the rate decreases.

The rate is also bounded over all energies. Since asinh x = ∫₀^x dt/√(1 + t²) ≤ x, absorption never exceeds 2αωN. For emission put k/k₀ = cosh y. The function y/cosh y is largest where y tanh y = 1, at y = 1.1997, and its value there is 0.6627.

**Numbers for a 100 meV electron**

Choose m = 0.07 free-electron masses, ħω = 35 meV, ε∞ = 11, εs = 13 and T = 300 K. Then k₀ = 0.2536 nm⁻¹, k = 0.4286 nm⁻¹, α = 0.0730, ω = 53.17 ps⁻¹ and N = 0.348. For absorption

q_min = √(0.4286² + 0.2536²) − 0.4286 = 0.069 nm⁻¹,

and q_max = 0.927 nm⁻¹. For emission the limits are 0.083 and 0.774 nm⁻¹. The logarithms are 2.592 and 2.232. With αω = 3.880 ps⁻¹ and k₀/k = 0.5917,

W_abs = 3.880 × 0.348 × 0.5917 × 2.592 = 2.07 ps⁻¹,

W_em = 3.880 × 1.348 × 0.5917 × 2.232 = 6.91 ps⁻¹.

The total is 8.98 ps⁻¹, a lifetime of 111 fs, obtained without any screening length. As a test, |M|² was integrated numerically over scattering angle on the final energy shell, without using the q limits. At 10, 50, 100 and 300 meV this reproduced each open channel's formula to one part in a million.

The total rate peaks at 8.98 ps⁻¹ near 101 meV. At 300 meV it is 7.86 ps⁻¹, although q_min for absorption has dropped to 0.042 nm⁻¹.

**Removing the cause**

If the phonon energy provides the cutoff, lowering it should bring the divergence back. Hold E, m, Δ and T fixed and let ω → 0, as a thought experiment. Both ħωN and ħω(N + 1) tend to k_BT, and both logarithms tend to ln(4k²/k₀²) = ln(4E/ħω). The sum of the two rates becomes

W → [2k_BT CΔm/(ħ³k)] ln(4E/ħω).

Each tenfold reduction of ħω should add 7.81 ps⁻¹. The computed totals are:

ħω = 35 meV: 8.98 ps⁻¹
ħω = 3.5 meV: 16.09 ps⁻¹
ħω = 0.35 meV: 23.87 ps⁻¹
ħω = 0.035 meV: 31.68 ps⁻¹
ħω = 0.0035 meV: 39.49 ps⁻¹

The last two steps show the predicted increment. These totals show how the golden-rule formula behaves, not physical rates: from 3.5 meV downward ħW exceeds ħω, and a sharp energy condition is no longer justified. The temperature matters here: with N = 0 the coupling itself vanishes with ω, and spontaneous emission falls from 5.12 to 0.003 ps⁻¹ over the same range.

The divergence consists of events that hardly deflect the electron. The fraction of forward momentum lost in one event is −qμ/k = (q² − s k₀²)/(2k²). As k₀ → 0 the second term contributes k₀² times a logarithm, which vanishes. The first gives

∫₀^{2k} (dq/q) q²/(2k²) = 1.

The momentum-loss rate therefore tends to 2k_BT CΔm/(ħ³k) = 3.39 ps⁻¹ while the total rate grows without limit. At the actual 35 meV it is 4.27 ps⁻¹.

**How far the conclusion reaches**

A parabolic band is not essential. If the band's speed never exceeds v_max, integrating the energy gradient along the path from k to k + q gives

|E(k+q) − E(k)| ≤ ħv_max q,  hence  q_min ≥ ω/v_max.

A Kane band, E(1 + aE) = ħ²k²/2m, has such a maximum speed, v_max = 1/√(2ma). With a = 0.6 eV⁻¹ the floor is 0.037 nm⁻¹ at every electron energy. The argument can fail when the phonon energy falls to zero in proportion to q. For an acoustic phonon with ω = c q, the inequality reads v_max ≥ c and sets no floor on q.

Nor is a finite phonon energy the only possible cutoff. Replace the delta function of an elastic transition by a Lorentzian in energy whose half-width at half maximum is γ. For q much smaller than k, the angular integral becomes

[2/(πħvq)] arctan(ħvq/γ).

This equals 1/(ħvq) when ħvq is much larger than γ, but levels off at 2/(πγ) when it is much smaller. The integral over q is then finite and grows as ln(1/γ). Screening can also cut it off. The author's error is to regard such a device as necessary for optical phonons.

**Comparison with a real material**

The parameters are rough typical values for electrons in lightly doped n-type GaAs, and the rates are model results, not measurements. For the same 100 meV electron, the Kane band raises the total by about 4 % if the band-overlap factor is left out; including the usual factor cancels nearly all of this rise. A half-width of 3 meV, half of ħW, given to the initial level alone changes the total by about 0.1 %; a similar width for the final level as well raises the change to between 0.5 and about 1 %. Static Debye screening by nondegenerate electrons, with ε∞ as background, would lower it by 4 % at 10¹⁶ cm⁻³ and by 25 % at 10¹⁷ cm⁻³ (3 % and 23 % with εs; at the higher density the electrons are only marginally nondegenerate). These two figures should not be used as corrections, since the carriers cannot fully follow a field at the phonon frequency: at 10¹⁶ cm⁻³ the plasmon energy is 4 meV against 35 meV. Dividing the matrix element instead by the carriers' dielectric function at the phonon frequency (Lindhard form, nondegenerate electrons) changes the rate by about +0.4 % and +4 %. This simple step ignores the mixing of phonons and carrier excitations into coupled modes, so even the sign of the change is not settled here at either density. Acoustic phonons add roughly 0.4 ps⁻¹ through the deformation potential, taken as 8 eV with an elastic constant of 140 GPa; the rate varies as the square of the potential and runs from 0.3 to 1.0 ps⁻¹ for values between 7 and 13.5 eV. Their piezoelectric coupling is left out; at room temperature its squared matrix element also varies as 1/q², with no floor on q, so its total rate does need screening or another cutoff. After absorption the electron has 135 meV, below satellite valleys placed at 300 meV; hotter electrons in high-field devices can break that assumption.

Collisions with other electrons are also left out. A random-phase estimate with a sharp energy condition and ε∞ as background puts their total rate near 23 ps⁻¹ at 10¹⁶ cm⁻³, about 2.6 times the optical-phonon rate, so the 111 fs above is a lifetime against optical phonons only. Ionized impurities also add much to the total rate. At 10¹⁶ cm⁻³, in the Born approximation with static screening, they add 9.3 ps⁻¹ to the total rate, roughly doubling it, but only 0.085 ps⁻¹ to the momentum loss. The total is only a rough size, since these collisions involve wavevectors near the inverse screening length, where ħvq is about 11 meV and level widths matter: a Lorentzian half-width of 3 meV lowers 9.3 to 7.3 ps⁻¹, and one of 6 meV lowers it to 6.0 ps⁻¹. For impurities the author's remedy is the right one. The scattering is elastic and the squared unscreened potential varies as 1/q⁴, so the phase space found above leaves ∫ dq/q³, with no phonon energy to limit it.

**Recommendation**

The claim of an infinite rate should be withdrawn, and screening should be presented as a correction that depends on carrier density and, for optical phonons, on the phonon frequency as well. Most of the values behind these remarks are in the numerical output below.

Computed results

```
mass 0.07 m_e; phonon energy 35.0 meV; T 300 K
eps_inf 11.0; eps_s 13.0; Delta 0.013986
kT 25.852 meV; Bose occupation N 0.3481
phonon angular frequency 53.174 rad/ps
k0 0.2536 1/nm; coupling alpha 0.07296
virtual-sum energy shift size 2.554 meV
electron energy 100 meV; k 0.4286 1/nm
absorption q_min, q_max 0.0694, 0.9267 1/nm
emission q_min, q_max 0.0831, 0.7742 1/nm
log(q_max/q_min): absorption 2.5918, emission 2.2323
absorption rate 2.071 1/ps
emission rate 6.907 1/ps
total rate 8.978 1/ps; lifetime 111.4 fs
momentum-loss rate 4.269 1/ps
slow-electron absorption limit 2.701 1/ps
E 10 meV: q_min abs 0.1520, em closed 1/nm; total 2.587 1/ps
E 50 meV: q_min abs 0.0921, em 0.1371 1/nm; total 7.673 1/ps
E 100 meV: q_min abs 0.0694, em 0.0831 1/nm; total 8.978 1/ps
E 300 meV: q_min abs 0.0421, em 0.0447 1/nm; total 7.862 1/ps
E 1000 meV: q_min abs 0.0235, em 0.0239 1/nm; total 5.821 1/ps
emission peak at 114.7 meV: 6.932 1/ps
y with y tanh y = 1: 1.1997; y/cosh y 0.6627
total-rate peak at 101.1 meV: 8.978 1/ps
phonon energy lowered, electron at reference energy, same T:
hw 35.0000 meV: total 8.978, momentum loss 4.269, spontaneous 5.12340 1/ps
hw 3.5000 meV: total 16.086, momentum loss 3.409, spontaneous 1.08352 1/ps
hw 0.3500 meV: total 23.874, momentum loss 3.391, spontaneous 0.16157 1/ps
hw 0.0350 meV: total 31.680, momentum loss 3.390, spontaneous 0.02144 1/ps
hw 0.0035 meV: total 39.487, momentum loss 3.390, spontaneous 0.00267 1/ps
predicted growth per decade 7.807 1/ps
elastic limit of momentum loss 3.390 1/ps
neglected effects at the reference energy:
Kane parameter 0.6 1/eV: total 9.367 1/ps (+4.3 %)
Kane band floor for q 0.0367 1/nm
level half-width 2.95 meV: total 8.965 1/ps (-0.1 %)
static screening, n 1e+16 cm^-3: q_s 0.0252 1/nm, total -4.0 %
static screening, n 1e+17 cm^-3: q_s 0.0798 1/nm, total -25.4 %
plasmon energy at n 1e+16 cm^-3: 4.23 meV
impurities, n 1e+16 cm^-3: total 9.317, momentum loss 0.085 1/ps
acoustic inputs 8 eV, 140 GPa: rate 0.361 1/ps
n / band density of states 0.0215
light wavevector at phonon frequency 0.000640 1/nm
valley offset 300 meV; energy after absorption 135 meV
```
